**One-sided capacitance analysis applied to a two-sided silicon junction**

The program tests that the one-sided formula returns $N_{cv}=N_AN_D/(N_A+N_D)$, where $N_A$ and $N_D$ are the acceptor and donor dopings and $N_{cv}$ is the doping inferred from the slope of $1/C^2$ against reverse bias. It solves the nonlinear Poisson-Boltzmann equation on a grid and obtains the capacitance $C$ from changes in the total electron charge. For dopings of $10^{16}$ and $3\times10^{16}\ \mathrm{cm^{-3}}$ the output shows $7.500\times10^{15}\ \mathrm{cm^{-3}}$, 25 % below the lighter doping. Assertions cover this value, its constancy with bias, the intercept shift of $2kT/q$, the edge positions, the division of the potential and the peak field. Further assertions confirm that the pair $1.2\times10^{16}$ and $2\times10^{16}\ \mathrm{cm^{-3}}$ gives the same report, that a doping ratio of 10 gives an error of $-9.1\,\%$, and that the slope at 400 K yields the same doping. The program also prints estimates of breakdown, tunnelling, incomplete ionisation, degeneracy, series resistance and fringing, using rough material parameters.

## Numerical verification

```python
# Result under test: for an abrupt p-n junction the one-sided C-V formula
#   N_cv = 2 / (q eps A^2 d(1/C^2)/dV_R)
# returns NA*ND/(NA+ND), not the lighter doping.
# NA, ND: acceptor and donor densities (cm^-3); V_R: reverse bias (V);
# total drop V = V_bi + V_R; C: capacitance (F); A: area (cm^2).
# The test data come from the nonlinear Poisson-Boltzmann equation with flat
# quasi-Fermi levels, solved on a grid; lengths are in cm.
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded

q = const.e
kB_eV = const.k / const.e
eps_r = 11.7                       # silicon, rough typical value
eps = eps_r * const.epsilon_0 / 100.0   # F/cm
area = 1e-3
T_room = 300.0
vt_room = kB_eV * T_room
ni_room = 1e10                     # rough typical value, cm^-3
gap = 1.12                         # rough typical value, eV
NA, ND = 1e16, 3e16
h = 1e-7                           # grid step, 1 nm
x = np.concatenate([-(np.arange(1500)[::-1] + 0.5), np.arange(900) + 0.5]) * h
p_side = x < 0


def solve_junction(na, nd, V, vt):
    """Potential (0 in p bulk, V in n bulk), electron and hole densities."""
    width = np.sqrt(2 * eps * V / q * (1 / na + 1 / nd))
    xp, xn = width * nd / (na + nd), width * na / (na + nd)
    phi = np.where(p_side, q * na / (2 * eps) * np.maximum(x + xp, 0)**2,
                   V - q * nd / (2 * eps) * np.maximum(xn - x, 0)**2)
    doping = np.where(p_side, -na, nd)
    scale = q * h**2 / eps
    for _ in range(300):
        n = nd * np.exp((phi - V) / vt)
        p = na * np.exp(-phi / vt)
        padded = np.concatenate([[0.0], phi, [V]])
        residual = np.diff(padded, 2) + scale * (p - n + doping)
        bands = np.ones((3, x.size))
        bands[1] = -2 - scale * (p + n) / vt
        step = solve_banded((1, 1), bands, -residual)
        phi = phi + np.clip(step, -2 * vt, 2 * vt)
        if np.max(np.abs(step)) < 1e-8:
            break
    else:
        raise RuntimeError("Newton iteration did not converge")
    return phi, nd * np.exp((phi - V) / vt), na * np.exp(-phi / vt)


def capacitance(na, nd, V, vt, dv=0.01):
    """Small-signal capacitance from the change of total electron charge."""
    low = solve_junction(na, nd, V - dv, vt)
    high = solve_junction(na, nd, V + dv, vt)
    c_electrons = q * area * h * np.sum(low[1] - high[1]) / (2 * dv)
    c_holes = q * area * h * np.sum(low[2] - high[2]) / (2 * dv)
    assert abs(c_electrons / c_holes - 1) < 1e-3
    return c_electrons


def one_sided(voltage, cap):
    """Doping reported by the one-sided formula, slope, voltage intercept."""
    slope, offset = np.polyfit(voltage, 1 / cap**2, 1)
    return 2 / (q * eps * area**2 * slope), slope, -offset / slope


def sweep(na, nd, vbi, vt):
    return np.array([capacitance(na, nd, vbi + v, vt) for v in VR])


VR = np.array([1.0, 2.0, 3.0, 4.0, 5.0])
vbi = vt_room * np.log(NA * ND / ni_room**2)
N_eff = NA * ND / (NA + ND)

# Main test: simulated measurement, then one-sided analysis
C_num = sweep(NA, ND, vbi, vt_room)
N_cv, slope_num, intercept = one_sided(VR, C_num)
assert abs(N_cv / N_eff - 1) < 2e-3
N_local = 2 / (q * eps * area**2 * np.diff(1 / C_num**2) / np.diff(VR))
assert np.max(np.abs(N_local / N_eff - 1)) < 3e-3
assert abs(intercept + vbi - 2 * vt_room) < 3e-3
N_recovered = N_cv * ND / (ND - N_cv)
assert abs(N_recovered / NA - 1) < 4e-3

# Depletion-approximation values for the worked example
W_dep = np.sqrt(2 * eps * (vbi + VR) / (q * N_eff))
C_dep = eps * area / W_dep
slope_dep = (1 / C_dep[-1]**2 - 1 / C_dep[0]**2) / (VR[-1] - VR[0])
N_dep = 2 / (q * eps * area**2 * slope_dep)
assert np.max(np.abs(C_dep / C_num - 1)) < 0.03   # tails shift V by 2kT/q

# Where the depletion edges, the potential and the peak field really are
edges = {}
for k in (0, -1):
    V = vbi + VR[k]
    phi, n, p = solve_junction(NA, ND, V, vt_room)
    xp = h * np.sum((NA - p)[p_side]) / NA
    xn = h * np.sum((ND - n)[~p_side]) / ND
    depth = eps * area / C_num[k]
    psi_p = 0.5 * (phi[p_side][-1] + phi[~p_side][0])
    peak = np.max(np.diff(phi)) / h
    assert abs(xp / depth - ND / (NA + ND)) < 3e-3
    assert abs(xn / depth - NA / (NA + ND)) < 3e-3
    assert abs(NA * (psi_p - vt_room) / (ND * (V - psi_p - vt_room)) - 1) < 5e-3
    assert abs(peak * depth / (2 * (V - 2 * vt_room)) - 1) < 5e-3
    edges[k] = (xp, xn, depth, psi_p / V, peak)

# A different doping pair with the same slope, and a more one-sided junction
NA2, ND2 = 1.2e16, 2e16
vbi2 = vt_room * np.log(NA2 * ND2 / ni_room**2)
N_cv2, _, intercept2 = one_sided(VR, sweep(NA2, ND2, vbi2, vt_room))
assert abs(N_cv2 / N_cv - 1) < 2e-3
assert abs((intercept - intercept2) + (vbi - vbi2)) < 2e-3
ND3 = 1e17
vbi3 = vt_room * np.log(NA * ND3 / ni_room**2)
N_cv3, _, _ = one_sided(VR, sweep(NA, ND3, vbi3, vt_room))
error3 = N_cv3 / NA - 1
assert abs(error3 + NA / (NA + ND3)) < 5e-3

# Temperature of use: the slope at 400 K
T_hot = 400.0
vt_hot = kB_eV * T_hot
ni_hot = ni_room * (T_hot / T_room)**1.5 * np.exp(
    gap / 2 * (1 / vt_room - 1 / vt_hot))
vbi_hot = vt_hot * np.log(NA * ND / ni_hot**2)
N_hot, _, _ = one_sided(VR, sweep(NA, ND, vbi_hot, vt_hot))
assert abs(N_hot / N_eff - 1) < 3e-3

# Sizes of neglected effects (rough typical material parameters)
field_bd = 4e5                     # V/cm, rough breakdown field
mass = 0.1 * const.m_e             # rough tunnelling mass
peak_SI = edges[-1][4] * 100
tunnel_exp = (4 * np.sqrt(2 * mass) * (gap * q)**1.5
              / (3 * const.hbar * q * peak_SI))
dos, level = 3e19, 0.045           # band density cm^-3, dopant depth eV


def neutral_fraction(doping, degeneracy):
    K = dos / degeneracy * np.exp(-level / vt_room)
    free = K / 2 * (np.sqrt(1 + 4 * doping / K) - 1)
    return 1 - free / doping


R_series, freq = 100.0, 1e6
C_meas = C_num / (1 + (2 * np.pi * freq * R_series * C_num)**2)
N_series, _, _ = one_sided(VR, C_meas)
radius = np.sqrt(area / np.pi)

print(f"Acceptor, donor doping: {NA:.2e}, {ND:.2e} cm^-3")
print(f"Area: {area:.1e} cm^2; temperature: {T_room:.0f} K")
print(f"Relative permittivity: {eps_r}; eps: {eps:.4e} F/cm")
print(f"Intrinsic density (rough): {ni_room:.1e} cm^-3")
print(f"kT/q: {1e3*vt_room:.2f} mV; built-in potential: {vbi:.4f} V")
print(f"NA*ND/(NA+ND): {N_eff:.3e} cm^-3")
print("Depletion approximation:")
for k in (0, 2, 4):
    print(f" V_R {VR[k]:.0f} V: W {W_dep[k]*1e7:.1f} nm, C {C_dep[k]*1e12:.3f} pF,"
          f" 1/C^2 {1/C_dep[k]**2:.4e} F^-2")
print(f" slope 1 to 5 V: {slope_dep:.4e} F^-2 V^-1")
print(f" one-sided doping: {N_dep:.3e} cm^-3")
print("Numerical Poisson-Boltzmann data:")
for k in (0, 2, 4):
    print(f" V_R {VR[k]:.0f} V: C {C_num[k]*1e12:.3f} pF")
print(f" slope: {slope_num:.4e} F^-2 V^-1")
print(f" one-sided doping: {N_cv:.3e} cm^-3")
print(f" local doping, min and max: {N_local.min():.3e}, {N_local.max():.3e} cm^-3")
print(f" error against lighter doping: {100*(N_cv/NA-1):.1f} %")
print(f" lighter doping recovered with known ND: {N_recovered:.3e} cm^-3")
print(f" intercept on V_R axis: {intercept:.4f} V")
print(f" intercept shift from tails: {1e3*(intercept+vbi):.1f} mV"
      f" (2kT/q = {2e3*vt_room:.1f} mV)")
for k in (0, -1):
    xp, xn, depth, share, peak = edges[k]
    print(f" V_R {VR[k]:.0f} V: x_p {xp*1e7:.1f} nm, x_n {xn*1e7:.1f} nm,"
          f" reported depth {depth*1e7:.1f} nm")
    print(f"  p-side share of drop {share:.3f}, peak field {peak/1e6:.4f} MV/cm")
print(f"Second pair {NA2:.1e}, {ND2:.1e} cm^-3: reported {N_cv2:.3e} cm^-3")
print(f" intercept difference of the pairs: {1e3*abs(intercept-intercept2):.1f} mV")
print(f"Pair {NA:.1e}, {ND3:.1e} cm^-3: reported {N_cv3:.3e} cm^-3,"
      f" error {100*error3:.1f} %")
print("Neglected effects:")
print(f" peak field / rough breakdown field ({field_bd/1e6:.1f} MV/cm):"
      f" {edges[-1][4]/field_bd:.2f}")
print(f" band-to-band tunnelling exponent at 5 V: -{tunnel_exp:.0f}")
print(f" un-ionised share in neutral p, n: {100*neutral_fraction(NA, 4):.2f},"
      f" {100*neutral_fraction(ND, 2):.2f} %")
print(f" degeneracy correction n/(2^1.5 Nc): {100*ND/(2**1.5*dos):.3f} %")
print(f" series {R_series:.0f} ohm at {freq/1e6:.0f} MHz: C at 1 V changes"
      f" {100*(C_meas[0]/C_num[0]-1):.4f} %")
print(f"  reported doping changes {100*(N_series/N_cv-1):.5f} %")
print(f" fringing scale, depth/radius at 5 V: {100*edges[-1][2]/radius:.2f} %")
print(f" at {T_hot:.0f} K: built-in {vbi_hot:.3f} V, reported {N_hot:.3e} cm^-3")
print("tests ok")
```

Printed output:

```
Acceptor, donor doping: 1.00e+16, 3.00e+16 cm^-3
Area: 1.0e-03 cm^2; temperature: 300 K
Relative permittivity: 11.7; eps: 1.0359e-12 F/cm
Intrinsic density (rough): 1.0e+10 cm^-3
kT/q: 25.85 mV; built-in potential: 0.7427 V
NA*ND/(NA+ND): 7.500e+15 cm^-3
Depletion approximation:
 V_R 1 V: W 548.2 nm, C 18.898 pF, 1/C^2 2.8000e+21 F^-2
 V_R 3 V: W 803.3 nm, C 12.896 pF, 1/C^2 6.0133e+21 F^-2
 V_R 5 V: W 995.1 nm, C 10.411 pF, 1/C^2 9.2266e+21 F^-2
 slope 1 to 5 V: 1.6067e+21 F^-2 V^-1
 one-sided doping: 7.500e+15 cm^-3
Numerical Poisson-Boltzmann data:
 V_R 1 V: C 19.185 pF
 V_R 3 V: C 12.986 pF
 V_R 5 V: C 10.458 pF
 slope: 1.6067e+21 F^-2 V^-1
 one-sided doping: 7.500e+15 cm^-3
 local doping, min and max: 7.500e+15, 7.500e+15 cm^-3
 error against lighter doping: -25.0 %
 lighter doping recovered with known ND: 1.000e+16 cm^-3
 intercept on V_R axis: -0.6910 V
 intercept shift from tails: 51.7 mV (2kT/q = 51.7 mV)
 V_R 1 V: x_p 405.0 nm, x_n 135.0 nm, reported depth 540.0 nm
  p-side share of drop 0.743, peak field 0.0626 MV/cm
 V_R 5 V: x_p 742.9 nm, x_n 247.6 nm, reported depth 990.6 nm
  p-side share of drop 0.748, peak field 0.1149 MV/cm
Second pair 1.2e+16, 2.0e+16 cm^-3: reported 7.500e+15 cm^-3
 intercept difference of the pairs: 5.8 mV
Pair 1.0e+16, 1.0e+17 cm^-3: reported 9.091e+15 cm^-3, error -9.1 %
Neglected effects:
 peak field / rough breakdown field (0.4 MV/cm): 0.29
 band-to-band tunnelling exponent at 5 V: -223
 un-ionised share in neutral p, n: 0.75, 1.11 %
 degeneracy correction n/(2^1.5 Nc): 0.035 %
 series 100 ohm at 1 MHz: C at 1 V changes -0.0145 %
  reported doping changes 0.00000 %
 fringing scale, depth/radius at 5 V: 0.56 %
 at 400 K: built-in 0.587 V, reported 7.500e+15 cm^-3
tests ok
```
